# Why Rigid Band Bending Shifts Ga and As Core Levels Equally

Rigid band bending changes the energy of an electron by an amount that depends on where the electron is, not on which element binds it. If the gallium and arsenic signals come from the same places with the same relative weights, both lines receive the same set of energy changes, and their centroids move equally. A difference between the centroid shifts therefore shows that something besides bending has changed, such as bonding, a clean-surface core-level shift or the screening of the core hole.

The statement concerns centroids. Peak maxima can separate when the potential varies strongly within the probed depth. "The same places" also includes position along the surface if the bending is patchy.

## One potential for two levels

Let $V(z)$ be the upward bending at depth $z$: the rise of the electron levels, relative to the Fermi level, from their flat-band positions. Binding energy is measured downwards from the Fermi level, so upward bending lowers it by $V$. All energies are in eV, and a negative shift means lower binding energy.

A core state is small compared with the distance over which the depletion potential varies. For a state centred at $z_0$, with $x$ the displacement from that centre along the surface normal,

$$V(z_0+x)=V(z_0)+V'(z_0)x+\tfrac12V''(z_0)x^2+\cdots .$$

The first term is the same for every level at that depth. The second could distinguish the elements' centroids if the mean energy of a level had a shift linear in the field, $\mathbf c\cdot\mathbf F$, with $\mathbf c$ a vector fixed by its surroundings. In bulk GaAs each atom has tetrahedral surroundings, which are unchanged by a half-turn about each of three perpendicular axes. A half-turn reverses the two components of $\mathbf c$ perpendicular to its axis. Since $\mathbf c$ must remain unchanged under all three, $\mathbf c=0$. The leading terms that remain are the curvature term and a polarization term proportional to $F^2$. This argument leaves out piezoelectric strain. In a laterally clamped layer it changes no volume for a (110) or (001) surface, but for (111) it gives a small volume strain linear in the field, about $2\times10^{-5}$ at the field of the $10^{17}$ cm$^{-3}$ example below.

A one-dimensional model gives their scale. Take two wells $-U/\cosh^2(x/a_0)$, where $a_0$ is the Bohr radius and $U$ is chosen to bind the lowest state by 19 or 41 eV, roughly the Ga 3d and As 3d binding energies. In the depletion potential used below, a finite-difference solution of the Schrödinger equation gives shifts that differ by 0.04 µeV. These wells are not real atoms, but the margin is large. The outermost atomic planes lack tetrahedral symmetry, so an element-dependent response there is counted as a local shift, not as rigid bending.

## From local shifts to the spectrum

Let plane $j$ supply a fraction $w_j$ of a line's intensity, with $\sum_jw_j=1$, and let its bending be $V_j$. Let $L_c(E)$ be the normalized flat-band line of element $c$, including its spin-orbit partner, with $E$ the binding energy relative to a fixed reference for that line. Then

$$I_c(E)=\sum_jw_jL_c(E+V_j).$$

The sign is right because a feature of $L_c$ at zero appears at $E=-V_j$. A metal layer that attenuates both signals by the same factor leaves the normalized weights equal.

If $L_c$ has a finite mean $m_c$, substitute $u=E+V_j$ in each term:

$$\begin{aligned}
\int E\,I_c(E)\,dE&=\sum_jw_j\int(u-V_j)L_c(u)\,du\\
&=m_c-\sum_jw_jV_j=m_c-\langle V\rangle .
\end{aligned}$$

Starting from flat bands, the centroid shift is

$$\Delta_{\rm Ga}=\Delta_{\rm As}=-\langle V\rangle .$$

If the bands were already bent, the shift is $-(\langle V\rangle_{\rm after}-\langle V\rangle_{\rm before})$. It is still common to both elements, provided that their weights agree in each state.

A Lorentzian tail has no finite mean, but the argument survives in Fourier form. Define $\tilde I(t)=\int I(E)e^{-itE}dE$. The same substitution gives

$$\tilde I_c(t)=\tilde L_c(t)\sum_jw_je^{itV_j}.$$

Dividing by the flat-band transform, wherever it is nonzero, removes $\tilde L_c$. The remaining factor describes the distribution of bending and is the same for Ga and As.

## What a difference measures

Now let atoms of element $c$ in plane $j$ have an additional local shift $\chi_{c,j}$, positive towards higher binding energy. Their line becomes $L_c(E+V_j-\chi_{c,j})$, and the same integration gives the centroid $m_c-\langle V\rangle+\langle\chi_c\rangle$. Subtract the centroid before deposition from that after it, then subtract the As result from the Ga result. The bending cancels:

$$D\equiv\Delta_{\rm Ga}-\Delta_{\rm As}
=\Delta\langle\chi_{\rm Ga}\rangle-\Delta\langle\chi_{\rm As}\rangle .$$

If the weights stay the same on deposition, $D$ measures a difference of local changes. Otherwise the averages can change even when every local shift is unchanged. $D$ does not say which element changed, or whether the cause was bonding or screening.

Atoms released into the metal need separate treatment, because they no longer follow the semiconductor potential. Suppose they supply a fraction $r$ of the Ga intensity at a position $e_m$ relative to $m_{\rm Ga}$, while all other atoms have only rigid shifts. Suppose also that the Ga atoms left in the semiconductor keep the same relative weights as the As atoms. Starting from flat bands,

$$\begin{aligned}
\Delta_{\rm Ga}&=-(1-r)\langle V\rangle+re_m,\\
D&=\Delta_{\rm Ga}+\langle V\rangle=r(\langle V\rangle+e_m).
\end{aligned}$$

Bending now enters $D$, but only because some Ga atoms have left the region that bends. With $r=0$ the difference vanishes.

## A depletion layer on GaAs(110)

Consider a metal on cleaved n-type GaAs(110), whose atomic planes contain both elements. The bands are taken as flat before deposition. The chosen inputs are a donor density $N=10^{17}$ cm$^{-3}$, relative permittivity 12.9, final surface bending $V_s=0.75$ eV and temperature 300 K.

In the depletion approximation, ionized donors give a constant charge density $eN$ down to depth $W$. With $V$ written as an energy, Poisson's equation is $V''=e^2N/\varepsilon$. Setting $V=V'=0$ at $W$ and integrating twice gives

$$V(z)=\frac{e^2N}{2\varepsilon}(W-z)^2=V_s\left(1-\frac zW\right)^2,
\qquad W^2=\frac{2\varepsilon V_s}{e^2N}.$$

The inputs give $W=103.4$ nm. The surface slope is $2V_s/W=14.5$ meV per nm.

For an escape depth $\lambda$, the continuum weight is $e^{-z/\lambda}/\lambda$. Integrating by parts once,

$$\frac{\langle V\rangle}{V_s}
=1-\frac2W\int_0^W\left(1-\frac zW\right)e^{-z/\lambda}dz.$$

A second integration by parts gives $\lambda-(\lambda^2/W)(1-e^{-W/\lambda})$ for the remaining integral. Hence

$$\langle V\rangle=V_s\left[1-\frac{2\lambda}{W}
+\frac{2\lambda^2}{W^2}\left(1-e^{-W/\lambda}\right)\right].$$

For $\lambda=0.60$ nm the bracket is $1-0.0116+0.0001$, so $\langle V\rangle=0.741$ eV. Rigid bending moves both centroids by $-0.741$ eV.

The first plane matters for local shifts. The (110) spacing is $d=0.200$ nm, from a lattice constant of 0.565 nm. With planes at depths $(j+\tfrac12)d$, normalizing the exponential weights gives the first plane $w_0=1-e^{-d/\lambda}=0.283$.

Suppose that, before deposition, first-plane Ga is shifted by $+0.30$ eV and first-plane As by $-0.40$ eV. If the metal removes both shifts without adding new ones, then

$$\begin{aligned}
\Delta_{\rm Ga}&=-0.741-0.283(0.30)=-0.826\ \text{eV},\\
\Delta_{\rm As}&=-0.741+0.283(0.40)=-0.628\ \text{eV}.
\end{aligned}$$

The difference is $D=-0.198$ eV. No reacted compound is needed, since loss of the clean-surface shifts is enough. If half of the first-plane Ga atoms also acquire a new shift of $-0.60$ eV, the Ga centroid changes by a further $-0.085$ eV and $D$ becomes $-0.283$ eV.

Equal shifts do not prove that bending acted alone. Let the first-plane shifts of both elements change by $-0.50$ eV. Both centroids then move by $-0.883$ eV and $D=0$, but reading the whole shift as bending overestimates it by 0.14 eV. This matters for the electron barrier, which is the surface bending plus the bulk distance from the Fermi level to the conduction edge. That distance is 0.038 eV for nondegenerate electrons of effective mass 0.067 electron masses, so the model barrier is 0.79 eV. Fermi-Dirac statistics lower the distance to 0.036 eV without changing this rounded value. In the misreading, a sampled mean of 0.883 eV corresponds to a surface bending of 0.892 eV, which would make the barrier 0.93 eV.

## When the depths are not identical

At one photon energy the As 3d electron leaves with about 22 eV less kinetic energy than the Ga 3d electron, so their escape depths can differ. Raising the photon energy by about 22 eV for the As measurement brings the kinetic energies together. Photoelectron diffraction can still weight the two elements differently.

For escape depths much smaller than $W$, the terms linear in $\lambda$ give

$$D\simeq\frac{2V_s}{W}(\lambda_{\rm Ga}-\lambda_{\rm As}).$$

With 0.70 nm for Ga and 0.50 nm for As, this is $14.5\times0.20=2.9$ meV. To imitate the 0.198 eV difference by bending alone, with Ga kept at 0.60 nm, the full formula requires an As escape depth of about 17 nm.

Heavier doping narrows the layer. At $10^{19}$ cm$^{-3}$, with $V_s$ held fixed, the depletion approximation gives $W=10.3$ nm, and the same mismatch gives 26 meV. The linear estimate gives 29 meV because $\lambda/W$ is no longer very small.

This doping also shows why centroids and maxima must be distinguished. Take $\lambda=2.0$ nm for both elements, Gaussian components of standard deviation 0.15 eV, a 3:2 intensity ratio, and spin-orbit splittings of 0.45 eV for Ga and 0.69 eV for As. Summing the lines plane by plane gives both centroids a shift of $-0.5155$ eV, but the maxima move by $-0.5665$ eV for Ga and $-0.5925$ eV for As. The splitting is the one difference between the two model lines, so it causes the 26 meV discrepancy. Its size depends strongly on the line width: adding a Lorentzian half-width of 0.04 eV to the components raises it to 54 meV, and 0.08 eV raises it to about 160 meV.

## Real interfaces

The doping is moderate, and the bending, escape depth and clean-surface shifts are rough typical values for this system. The example at $10^{19}$ cm$^{-3}$ is near the upper end of n-type doping in GaAs, and its 2.0 nm escape depth is long for electrons of several tens of eV. The electrons are also degenerate at this doping, with the Fermi level about 0.25 eV above the conduction edge in a parabolic band, so the depletion approximation is rougher. Including them with Fermi-Dirac statistics changes the common centroid shift from $-0.516$ to $-0.536$ eV, the difference between the maxima from 26 to 22 meV, and the effect of unequal escape depths, summed plane by plane, from 25 to 23 meV. A band nonparabolicity of 0.64 eV$^{-1}$ lowers the Fermi level to 0.22 eV and gives $-0.532$ eV, 23 meV and 24 meV instead. The mean donor spacing of 4.6 nm is also nearly half of $W$, so a uniform charge density is itself a rough picture at this doping.

At $10^{17}$ cm$^{-3}$, a numerical Poisson solution with thermal electrons changes $\langle V\rangle$ by 0.15 meV. It uses Boltzmann statistics, which are approximate here because the donor density is 0.23 of the conduction band's effective density of states. On a polar (001) surface, Ga and As planes are offset by a quarter of the lattice constant, which contributes about 2 meV through the bending. The first plane then holds only one element, so the local shifts of Ga and As are also weighted differently.

Real contacts can depart further from the smooth, uniform model. Suppose charge near the metal adds a potential of 0.3 eV that decays over 0.3 nm. The escape depths of 0.70 and 0.50 nm then add 21 meV to $D$ with the first plane at depth $d/2$. Because the decay length is comparable with the plane spacing, this becomes 29 meV with the first plane at zero depth and 15 meV with it at depth $d$. With equal weights the rigid shifts would cancel.

Patches provide another route, even with equal sampling inside the semiconductor. Let half the surface carry 0.5 nm of metal, with bending of 0.75 eV beneath it and 0.45 eV elsewhere, and neglect the variation with depth. If the attenuation lengths in the metal are 0.70 nm for Ga and 0.50 nm for As, the covered half supplies 33% of the Ga signal and 27% of the As signal. The resulting $D$ is $-18$ meV.

In these moderate-doping examples, unequal sampling of the bending is largest in most placements when the steep potential is added to the depletion layer: 24 meV with the first plane at depth $d/2$, and between 18 and 32 meV as that depth goes from $d$ to zero. That is well below the 0.2 eV produced when the whole surface loses its clean-surface shifts, but the margin can shrink. If only the covered half of the patchy surface loses them, with an escape depth of 0.60 nm in the semiconductor, the loss contributes $-58$ meV, against $-18$ meV from the bending.

Unequal sampling also acts on the local shifts. With escape depths of 0.70 nm for Ga and 0.50 nm for As, the common first-plane change of $-0.50$ eV considered earlier gives $D=43$ meV instead of zero, of which 3 meV comes from the bending. A steeper potential, stronger patchiness or a larger sampling mismatch could increase these errors. A difference of a few tens of meV therefore needs a sampling analysis before it is assigned to chemistry.
